**Density-scaled Clausius-Mossotti is Maxwell Garnett for solid spheres in air**

For film permittivity k = 2.0 and skeleton permittivity ks = 2.8, the scaled formula gives a porosity P of 33.3 percent, while spherical air pores in a solid host require 38.6 percent. The program asserts the algebraic identity symbolically and recovers both porosities and both initial slopes by matching fields across layered spheres. A coupled-dipole calculation with 739 molecules asserts, within 5 percent, that a solid sphere in vacuum responds as the sum of its molecules; the computed ratio is 1.006. Periodic field solutions for face-centred cubic arrays at P = 1/3, on a grid of 63 points per edge, give k = 2.018 for solid spheres in air and 2.098 for air pores in solid, against 2.000 and 2.100 from the formulas. The grid leaves an error of about 0.005 in the value for solid spheres. The program also asserts that a film with connected air channels lies between the two formulas, within a numerical allowance of 0.01 in k. The remaining output sizes the effects of skeleton permittivity, altered pore walls and water, using rough or assumed parameters.

## Check in Python

```python
"""Result under test: density-scaled Clausius-Mossotti,
(k-1)/(k+2) = (1-P)(ks-1)/(ks+2), is Maxwell Garnett for solid spheres in air.
It gives P = 1/3 for k = 2.0 and ks = 2.8; air pores in solid need more porosity.
k: film permittivity, ks: skeleton permittivity, P: porosity (all relative).
Independent checks: boundary matching in layered spheres, coupled point dipoles,
and a periodic three-dimensional solution of the electrostatic field equations.
"""
import numpy as np
import sympy as sp
from scipy.fft import rfftn, irfftn, fftfreq, rfftfreq
from scipy.optimize import brentq


def scaled_cm(ks, porosity):
    y = (1 - porosity) * (ks - 1) / (ks + 2)
    return (1 + 2 * y) / (1 - y)


def field_ratio(k_in, k_host):
    return 3 * k_host / (k_in + 2 * k_host)


def average_k(k_in, k_host, f_in):
    x = field_ratio(k_in, k_host)
    return ((1 - f_in) * k_host + f_in * k_in * x) / (1 - f_in + f_in * x)


def layered_k(permittivities, outer_volumes):
    """Match potential A*r + B/r^2 and normal D across concentric layers.

    Outer volumes are cumulative and end at 1. The returned permittivity
    of the surroundings leaves the applied uniform field undisturbed.
    """
    a, b = 1.0, 0.0
    for i, (k_layer, volume) in enumerate(zip(permittivities, outer_volumes)):
        potential = a + b / volume
        flux = k_layer * (a - 2 * b / volume)
        if i + 1 < len(permittivities):
            b = volume * (potential - flux / permittivities[i + 1]) / 3
            a = potential - b / volume
    return flux / potential


def lattice_sphere_response(y, radius):
    """Total moment / (number * alpha * E0), with y = N*alpha/(3*eps0)."""
    m = int(radius) + 1
    g = np.arange(-m, m + 1)
    sites = np.array(np.meshgrid(g, g, g, indexing="ij")).reshape(3, -1).T
    sites = sites[(sites**2).sum(axis=1) <= radius**2].astype(float)
    count = len(sites)
    d = sites[:, None, :] - sites[None, :, :]
    r2 = (d**2).sum(axis=2)
    np.fill_diagonal(r2, 1.0)
    alpha = 3 * y / (4 * np.pi)
    matrix = np.empty((3 * count, 3 * count))
    for i in range(3):
        for j in range(3):
            t = 3 * d[:, :, i] * d[:, :, j] / r2**2.5
            if i == j:
                t = t - 1 / r2**1.5
            np.fill_diagonal(t, 0.0)
            matrix[i*count:(i+1)*count, j*count:(j+1)*count] = -alpha * t
    matrix[np.diag_indices(3 * count)] += 1
    source = np.zeros(3 * count)
    source[:count] = 1
    moments = np.linalg.solve(matrix, source)
    return count, moments[:count].mean()


def fcc_spheres(n, fraction):
    """Mark the voxels nearest to face-centred cubic sphere centres."""
    c = np.arange(n) / n
    nearest = np.full((n, n, n), np.inf)
    for centre in ((0, 0, 0), (0, .5, .5), (.5, 0, .5), (.5, .5, 0)):
        s = [(c - q - np.round(c - q))**2 for q in centre]
        r2 = s[0][:, None, None] + s[1][None, :, None] + s[2][None, None, :]
        nearest = np.minimum(nearest, r2)
    mask = np.zeros(n**3, dtype=bool)
    order = np.argsort(nearest.ravel(), kind="stable")
    mask[order[:round(fraction * n**3)]] = True
    return mask.reshape(n, n, n)


def periodic_field(solid, ks):
    """Solve curl E = 0, div(kE) = 0 with mean field 1 along x."""
    n = solid.shape[0]
    k_local = np.where(solid, ks, 1.0)
    full, half = fftfreq(n) * n, rfftfreq(n) * n
    q = [full[:, None, None], full[None, :, None], half[None, None, :]]
    q2 = q[0]**2 + q[1]**2 + q[2]**2
    q2[0, 0, 0] = 1
    reference = (1 + ks) / 2
    field = np.zeros((3, n, n, n))
    field[0] = 1
    previous = k_local.mean()
    for _ in range(22):
        divergence = sum(q[i] * rfftn(k_local * field[i]) for i in range(3))
        divergence /= reference * q2
        for i in range(3):
            field[i] -= irfftn(q[i] * divergence, s=solid.shape)
        k_eff = (k_local * field[0]).mean()
        change = abs(k_eff - previous)
        previous = k_eff
    assert change < 1e-5
    return k_eff, field[0][solid].mean(), field[0][~solid].mean()


# Symbolic identity: field averaging against the density-scaled relation.
S, Q = sp.symbols("S Q", positive=True)
assert sp.simplify(average_k(S, 1, 1 - Q) - scaled_cm(S, Q)) == 0

ks, k_target = 2.8, 2.0
y_solid = (ks - 1) / (ks + 2)
y_film = (k_target - 1) / (k_target + 2)
p_cm = 1 - y_film / y_solid
p_pore = ((ks - k_target) * (2 * ks + 1)
          / ((k_target + 2 * ks) * (ks - 1)))

# Recover both porosities from boundary matching alone.
root_cm = brentq(lambda p: layered_k([ks, 1], [1-p, 1]) - k_target, .01, .9)
root_pore = brentq(lambda p: layered_k([1, ks], [p, 1]) - k_target, .01, .9)
assert abs(root_cm - p_cm) < 1e-9
assert abs(root_pore - p_pore) < 1e-9
for s in (1.5, 2.8, 4.0, 12.0):
    for p in (.05, .3, .7):
        assert abs(layered_k([s, 1], [1-p, 1]) - scaled_cm(s, p)) < 1e-10
        assert abs(layered_k([1, s], [p, 1]) - average_k(1, s, p)) < 1e-10
        assert layered_k([s, 1], [1-p, 1]) < layered_k([1, s], [p, 1])

# Initial slopes from boundary matching at very small porosity.
slope_cm = (ks - 1) * (ks + 2) / 3
slope_pore = 3 * ks * (ks - 1) / (2 * ks + 1)
h = 1e-5
assert abs((ks - layered_k([ks, 1], [1-h, 1])) / h - slope_cm) < 1e-3
assert abs((ks - layered_k([1, ks], [h, 1])) / h - slope_pore) < 1e-3

# Surface molecules feel a changed local field, hence the 5 percent tolerance.
molecules, response = lattice_sphere_response(y_solid, 5.5)
assert abs(response - 1) < .05

# Tolerances cover voxel boundaries and interactions beyond dipoles.
n = 63
k_balls, e_ball, e_air = periodic_field(fcc_spheres(n, 1 - p_cm), ks)
k_pores, e_solid, e_pore = periodic_field(~fcc_spheres(n, p_cm), ks)
k_balls_coarse = periodic_field(fcc_spheres(35, 1 - p_cm), ks)[0]
k_pores_formula = average_k(1, ks, p_cm)
assert abs(k_balls - k_target) < .04
assert abs(k_pores - k_pores_formula) < .03
assert k_pores - k_balls > .05
assert abs(e_ball / e_air - field_ratio(ks, 1)) < .05
assert abs(e_pore / e_solid - field_ratio(1, ks)) < .08
assert e_ball < e_solid

# Connected air channels along the three cube axes.
line = np.arange(n) < 27
a, b, c = line[:, None, None], line[None, :, None], line[None, None, :]
channels = (a & b) | (a & c) | (b & c)
p_channel = channels.mean()
k_channel = periodic_field(~channels, ks)[0]
channel_cm = scaled_cm(ks, p_channel)
channel_pore = average_k(1, ks, p_channel)
assert channel_cm - .01 < k_channel < channel_pore + .01
step = 1e-5
local_slope = (average_k(1, ks, p_pore + step)
               - average_k(1, ks, p_pore - step)) / (2 * step)
p_shift = (k_channel - channel_pore) / local_slope

# Other neglected effects, with rough material parameters.
density, pore_radius, skin = 1.4, 1.0, .2
skin_factor, water_k, water_fraction = 1.1, 80.0, .01
skin_volume = p_pore * ((pore_radius + skin) / pore_radius)**3
assert skin_volume < 1
k_skin = layered_k([1, skin_factor * ks, ks], [p_pore, skin_volume, 1])
k_lining = layered_k([1, water_k, ks],
                     [p_pore - water_fraction, p_pore, 1])
k_droplets = average_k(water_k, k_target, water_fraction)
p_low, p_high = [brentq(lambda p: layered_k([1, s], [p, 1]) - k_target,
                        .01, .9) for s in (ks - .1, ks + .1)]
packing = np.pi / (3 * np.sqrt(2))

print(f"Skeleton permittivity, rough: {ks:.1f}")
print(f"Film permittivity, target: {k_target:.1f}")
print(f"Clausius-Mossotti factor, skeleton: {y_solid:.4f}")
print(f"Clausius-Mossotti factor, film: {y_film:.4f}")
print(f"Porosity, scaled Clausius-Mossotti: {100*p_cm:.1f} percent")
print(f"Porosity, solid spheres in air, matching: {100*root_cm:.1f} percent")
print(f"Porosity, air pores in solid: {100*p_pore:.1f} percent")
print(f"Porosity difference: {100*(p_pore-p_cm):.1f} percentage points")
print(f"At P=1/3, k for solid spheres in air: {scaled_cm(ks,p_cm):.3f}")
print(f"At P=1/3, k for air pores in solid: {k_pores_formula:.3f}")
print(f"Field ratio solid sphere/air, formula: {field_ratio(ks,1):.4f}")
print(f"Field ratio air pore/solid, formula: {field_ratio(1,ks):.4f}")
mean_ball = (k_target - 1) / ((1 - p_cm) * (ks - 1))
mean_skeleton = (k_pores_formula - 1) / ((1 - p_cm) * (ks - 1))
print(f"Solid field/mean field, solid spheres: {mean_ball:.4f}")
print(f"Solid field/mean field, spherical air pores: {mean_skeleton:.4f}")
print(f"Initial -dk/dP, scaled Clausius-Mossotti: {slope_cm:.3f}")
print(f"Initial -dk/dP, air pores in solid: {slope_pore:.3f}")
print(f"Molecules in coupled-dipole sphere: {molecules}")
print(f"Sphere moment/(number*alpha*E0): {response:.4f}")
print(f"Periodic field grid: {n} points per edge")
print(f"Periodic solid spheres, P=1/3, k: {k_balls:.3f}")
print(f"Same on 35-point grid, k: {k_balls_coarse:.3f}")
print(f"Periodic air pores, P=1/3, k: {k_pores:.3f}")
print(f"Periodic field ratio solid sphere/air: {e_ball/e_air:.3f}")
print(f"Periodic field ratio air pore/solid: {e_pore/e_solid:.3f}")
print(f"Periodic solid field/mean, solid spheres: {e_ball:.3f}")
print(f"Periodic solid field/mean, spherical air pores: {e_solid:.3f}")
print(f"Solid fraction at P=1/3: {1-p_cm:.4f}")
print(f"Densest equal-sphere packing fraction: {packing:.4f}")
print(f"Skeleton density, rough: {density:.2f} g/cm3")
print(f"Film density, scaled formula: {density*(1-p_cm):.3f} g/cm3")
print(f"Film density, air pores: {density*(1-p_pore):.3f} g/cm3")
print(f"Connected channels, porosity: {100*p_channel:.1f} percent")
print(f"Connected channels, computed k: {k_channel:.3f}")
print(f"Same porosity, scaled formula k: {channel_cm:.3f}")
print(f"Same porosity, spherical pores k: {channel_pore:.3f}")
print(f"Channel minus pore k: {k_channel-channel_pore:.3f}")
print(f"Equivalent porosity shift: {100*p_shift:.1f} percentage points")
print(f"Pore-model porosity if ks={ks-.1:.1f}: {100*p_low:.1f} percent")
print(f"Pore-model porosity if ks={ks+.1:.1f}: {100*p_high:.1f} percent")
print(f"Pore radius, rough: {pore_radius:.1f} nm")
print(f"Pore-wall skin thickness, assumed: {skin:.1f} nm")
print(f"Skin permittivity, assumed: {skin_factor*ks:.2f}")
print(f"Film k with altered skin: {k_skin:.3f}")
print(f"Water permittivity, rough bulk value: {water_k:.0f}")
print(f"Water volume/film volume: {100*water_fraction:.1f} percent")
print(f"Film k, water droplets in a uniform medium of film k: {k_droplets:.3f}")
print(f"Film k with continuous water lining: {k_lining:.3f}")
print("verified")
```

It prints:

```
Skeleton permittivity, rough: 2.8
Film permittivity, target: 2.0
Clausius-Mossotti factor, skeleton: 0.3750
Clausius-Mossotti factor, film: 0.2500
Porosity, scaled Clausius-Mossotti: 33.3 percent
Porosity, solid spheres in air, matching: 33.3 percent
Porosity, air pores in solid: 38.6 percent
Porosity difference: 5.3 percentage points
At P=1/3, k for solid spheres in air: 2.000
At P=1/3, k for air pores in solid: 2.100
Field ratio solid sphere/air, formula: 0.6250
Field ratio air pore/solid, formula: 1.2727
Solid field/mean field, solid spheres: 0.8333
Solid field/mean field, spherical air pores: 0.9167
Initial -dk/dP, scaled Clausius-Mossotti: 2.880
Initial -dk/dP, air pores in solid: 2.291
Molecules in coupled-dipole sphere: 739
Sphere moment/(number*alpha*E0): 1.0063
Periodic field grid: 63 points per edge
Periodic solid spheres, P=1/3, k: 2.018
Same on 35-point grid, k: 2.021
Periodic air pores, P=1/3, k: 2.098
Periodic field ratio solid sphere/air: 0.650
Periodic field ratio air pore/solid: 1.279
Periodic solid field/mean, solid spheres: 0.848
Periodic solid field/mean, spherical air pores: 0.915
Solid fraction at P=1/3: 0.6667
Densest equal-sphere packing fraction: 0.7405
Skeleton density, rough: 1.40 g/cm3
Film density, scaled formula: 0.933 g/cm3
Film density, air pores: 0.860 g/cm3
Connected channels, porosity: 39.4 percent
Connected channels, computed k: 1.951
Same porosity, scaled formula k: 1.883
Same porosity, spherical pores k: 1.986
Channel minus pore k: -0.035
Equivalent porosity shift: 1.9 percentage points
Pore-model porosity if ks=2.7: 35.6 percent
Pore-model porosity if ks=2.9: 41.3 percent
Pore radius, rough: 1.0 nm
Pore-wall skin thickness, assumed: 0.2 nm
Skin permittivity, assumed: 3.08
Film k with altered skin: 2.069
Water permittivity, rough bulk value: 80
Water volume/film volume: 1.0 percent
Film k, water droplets in a uniform medium of film k: 2.056
Film k with continuous water lining: 2.635
verified
```
